# Curvature flow of a grain boundary: shrinking grain and steady half-loop

## 1. Premises and conventions

A single boundary separates two grains of the same crystal. The derivation uses these premises.

1. The boundary is a smooth surface of zero thickness. Its energy per area $\gamma$ is a constant, independent of orientation and position.
2. Both grains have the same bulk free energy per volume, so moving the boundary changes the boundary energy and nothing else.
3. The boundary moves along its normal with speed $v=MP$. Here $P$ is the driving pressure, defined as the energy released per volume swept, and $M$ is a constant mobility.
4. Temperature is constant and uniform. Solutes, particles and other boundaries exert no force.
5. In a film, the two faces are flat and parallel and have the same surface energy on both grains. The boundary is a wall perpendicular to the faces, which exert no drag on it.

**Signs.** Choose a unit normal $\mathbf n$ on the boundary. A principal curvature $\kappa_i$ is positive if its centre of curvature lies on the side to which $\mathbf n$ points. The speed $v$ is positive for motion along $\mathbf n$. For a closed circle or sphere, $\mathbf n$ points inward.

**Units.** $M$ has the unit $\mathrm{m^4/(J\,s)}$ and $\gamma$ the unit $\mathrm{J/m^2}$. Their product
$$K=M\gamma$$
has the unit $\mathrm{m^2/s}$, that of a diffusion coefficient.

## 2. Driving pressure from the change of area

Displace each boundary point $\mathbf r$ by a small amount along the normal:
$$\mathbf r'=\mathbf r+\epsilon f\,\mathbf n ,$$
where $f$ is a smooth function on the surface that vanishes outside a small patch. The patch does not touch an edge of the boundary.

At a chosen point, take surface coordinates whose tangent vectors $\mathbf e_1,\mathbf e_2$ are orthonormal and lie along the principal directions. With the sign convention above, the normal turns according to $\partial_i\mathbf n=-\kappa_i\mathbf e_i$. On a sphere with inward normal $\mathbf n=-\mathbf r/R$, for example, this gives $\kappa_i=1/R$.

The displaced tangent vectors are
$$\partial_i\mathbf r'=(1-\epsilon\kappa_i f)\,\mathbf e_i+\epsilon f_i\,\mathbf n,\qquad f_i=\partial_i f .$$

The ratio of new to old area is the square root of the determinant of their scalar products:
$$\frac{dA'}{dA}=\sqrt{\det\begin{pmatrix}(1-\epsilon\kappa_1 f)^2+\epsilon^2f_1^2&\epsilon^2f_1f_2\\ \epsilon^2f_1f_2&(1-\epsilon\kappa_2 f)^2+\epsilon^2f_2^2\end{pmatrix}} .$$

The slopes $f_i$ enter at order $\epsilon^2$. To first order,
$$\frac{dA'}{dA}=1-\epsilon(\kappa_1+\kappa_2)f .$$

The energy released is therefore
$$-\delta E=\epsilon\,\gamma\int(\kappa_1+\kappa_2)f\,dA .$$

The volume swept is $\epsilon\int f\,dA$ to the same order, so by the definition of $P$ the energy released is also $\epsilon\int Pf\,dA$. The two integrals agree for every patch function $f$, which requires equal integrands:
$$P=\gamma(\kappa_1+\kappa_2).$$

Premise 3 then gives the law of motion
$$\boxed{v=M\gamma(\kappa_1+\kappa_2)=K(\kappa_1+\kappa_2)}$$

A curved boundary patch with $\kappa_1+\kappa_2>0$ moves along $\mathbf n$. For a circle or sphere this is motion towards the centre, so the enclosed grain shrinks.

**Energy balance.** For a closed boundary, or a closed wall in a film, the energy falls at the rate
$$-\frac{dE}{dt}=\int Pv\,dA=\frac1M\int v^2\,dA\ \ge 0 .$$
In the film the wall moves parallel to the faces, so its edges add no further term.

## 3. Cylindrical grain

A columnar grain of radius $R$ passes through the film. Its wall has $\kappa_1=1/R$ around the circumference and $\kappa_2=0$ along the film normal. The speed is the same at every point of the wall, so a circle with a suitable $R(t)$ satisfies the law of motion everywhere. Inward motion means $v=-dR/dt$:
$$\frac{dR}{dt}=-\frac KR .$$

Multiply by $2R$:
$$\frac{d(R^2)}{dt}=-2M\gamma .$$

Integrate from $R(0)=R_0$:
$$\boxed{R^2=R_0^2-2M\gamma t}$$

The radius reaches zero at
$$t_{\rm cyl}=\frac{R_0^2}{2M\gamma}.$$

At $R=R_0/2$ the elapsed time is $3t_{\rm cyl}/4$. The second half of the radius thus disappears in the last quarter of the lifetime.

**Check by energy.** For film thickness $h$, the boundary energy is $2\pi Rh\gamma$ and the grain volume is $\pi R^2h$. The energy released per volume swept is
$$\frac{d(2\pi Rh\gamma)/dR}{d(\pi R^2h)/dR}=\frac\gamma R ,$$
in agreement with $P=\gamma(\kappa_1+\kappa_2)$.

## 4. Spherical grain

A sphere inside a bulk crystal has $\kappa_1=\kappa_2=1/R$. Hence
$$\frac{dR}{dt}=-\frac{2M\gamma}{R},\qquad \frac{d(R^2)}{dt}=-4M\gamma ,$$
and integration gives
$$\boxed{R^2=R_0^2-4M\gamma t},\qquad t_{\rm sph}=\frac{R_0^2}{4M\gamma}.$$

For equal $R_0$ and $K$, the sphere lives half as long as the cylinder, because two equal curvatures drive it instead of one.

The energy check reads
$$\frac{d(4\pi R^2\gamma)/dR}{d(4\pi R^3/3)/dR}=\frac{2\gamma}{R}.$$

## 5. Closed loops that are not circular

In the film, the boundary is described by a plane curve with a single curvature $\kappa$. Let $s$ be arc length and $\varphi$ the tangent angle, with the curve traversed so that $\kappa=d\varphi/ds$. For a smooth closed curve without self-crossing, the tangent turns once:
$$\oint\kappa\,ds=2\pi .$$

The enclosed area $A$ therefore obeys
$$\frac{dA}{dt}=-\oint v\,ds=-K\oint\kappa\,ds=-2\pi K .$$

The circle agrees: $A=\pi R^2$ and $d(R^2)/dt=-2M\gamma$. By the Gage–Hamilton–Grayson theorem, a smooth closed plane curve without self-crossing stays so under this flow until it shrinks to a point. Its lifetime is then $A_0/(2\pi K)$, where $A_0$ is the initial area. The cylinder lifetime thus applies to such a loop with $R_0=\sqrt{A_0/\pi}$.

**Small ripples.** Describe a nearly circular loop by polar coordinates, $r(\theta,t)$. Its inward normal speed and curvature are
$$v=-\frac{r\,r_t}{\sqrt{r^2+r_\theta^2}},\qquad \kappa=\frac{r^2+2r_\theta^2-r\,r_{\theta\theta}}{(r^2+r_\theta^2)^{3/2}} .$$

Inserting them in $v=K\kappa$ gives
$$r_t=-K\,\frac{r^2+2r_\theta^2-r\,r_{\theta\theta}}{r\,(r^2+r_\theta^2)} .$$

Put $r=R(t)+b(t)\cos m\theta$ with an integer $m>1$ and keep terms linear in $b$. The terms without $b$ return $dR/dt=-K/R$. The linear terms give
$$\frac{db}{dt}=-\frac{(m^2-1)K}{R^2}\,b .$$

Division by $dR/dt$ removes the time:
$$\frac{db}{dR}=(m^2-1)\frac bR\quad\Rightarrow\quad \frac bR\propto R^{\,m^2-2}.$$

The exponent is positive for $m>1$. To linear order, the ripple decays even relative to the shrinking radius, and the loop becomes rounder.

## 6. Equation for a boundary written as a graph

A finger-shaped grain in the film is enclosed by a half-loop: two parallel arms joined by a curved tip. Put the tip at the bottom and let the arms extend towards $y\to+\infty$. The finger lies above the curve $y(x,t)$, and the grain that consumes it lies below and outside.

Take the upward normal
$$\mathbf n=\frac{(-y_x,\,1)}{\sqrt{1+y_x^2}} .$$

At fixed $x$, the curve point moves with velocity $(0,y_t)$. Its component along $\mathbf n$ is
$$v=\frac{y_t}{\sqrt{1+y_x^2}} .$$

The curvature, positive if the centre lies above the curve, is
$$\kappa=\frac{y_{xx}}{(1+y_x^2)^{3/2}} .$$

Equating $v$ and $K\kappa$ and multiplying by $\sqrt{1+y_x^2}$ gives
$$y_t=K\,\frac{y_{xx}}{1+y_x^2}.$$

## 7. Steady half-loop

Seek a shape that moves without change at speed $u>0$:
$$y(x,t)=ut+Y(x).$$

The graph equation becomes
$$\frac{Y''}{1+Y'^2}=\frac uK .$$

The left side is the derivative of $\arctan Y'$. One integration yields
$$\arctan Y'=\frac{ux}{K}+c .$$

Place the tip at $x=0$, where $Y'=0$. Then $c=0$ and
$$Y'=\tan\frac{ux}{K}.$$

With $Y(0)=0$, the second integration gives
$$Y=-\frac Ku\ln\cos\frac{ux}{K}.$$

The slope and the height diverge at $ux/K=\pm\pi/2$. These two positions are the asymptotes of the arms. Their separation is the width $a$ of the finger:
$$a=\frac{\pi K}{u}.$$

Solve for $u$ and insert it in the shape:
$$\boxed{u=\frac{\pi M\gamma}{a},\qquad Y=-\frac a\pi\ln\cos\frac{\pi x}{a},\qquad |x|<\frac a2}$$

The width fixes the speed. The tip moves towards $+y$, into the finger, which is consumed lengthwise.

**Local curvature.** Since $\sqrt{1+Y'^2}=1/\cos(\pi x/a)$,
$$\kappa=\frac\pi a\cos\frac{\pi x}{a}.$$
The tip radius is $a/\pi$, smaller than the half-width $a/2$. The curvature tends to zero along the arms, and so does their normal speed.

**Approach to the asymptotes.** Let $\xi=a/2-x$ be the distance of the right arm from its asymptote. The shape then gives
$$\sin\frac{\pi\xi}{a}=e^{-\pi Y/a}.$$
At one width behind the tip, $Y=a$, the distance $\xi$ is 1.4 percent of $a$.

## 8. Two independent checks of the speed

**Area.** Between the two asymptotes the tangent turns by $\pi$. The area swept per time is $ua$, and it is also the integral of the normal speed:
$$ua=\int v\,ds=K\int\kappa\,ds=\pi K .$$
This returns $u=\pi K/a$ without use of the detailed shape.

**Energy.** Count energies per film thickness. In the steady state both arms shorten at the rate $u$, which releases the power $2\gamma u$. The normal speed is $u\cos(\pi x/a)$ and the arc element is $ds=dx/\cos(\pi x/a)$. By the energy balance for a moving wall, the dissipation is
$$\frac1M\int v^2\,ds=\frac{u^2}{M}\int_{-a/2}^{a/2}\cos\frac{\pi x}{a}\,dx=\frac{2a}{\pi}\,\frac{u^2}{M}.$$
Setting this equal to $2\gamma u$ again gives $u=\pi M\gamma/a$.

The energy released per volume swept is $2\gamma u/(ua)=2\gamma/a$. A flat front driven by this uniform pressure would move at $2M\gamma/a$. The half-loop is faster by the factor 1.57.

**Comparison with a circle.** The half-loop advances by its own width in the time $a^2/(\pi K)$. A circular grain of diameter $a$ vanishes in $(a/2)^2/(2M\gamma)$. The first time is longer by the factor 2.55.

## 9. Summary of the solutions

| Boundary | $\kappa_1+\kappa_2$ | Motion |
|---|---|---|
| cylinder, radius $R$ | $1/R$ | $R^2=R_0^2-2M\gamma t$ |
| sphere, radius $R$ | $2/R$ | $R^2=R_0^2-4M\gamma t$ |
| half-loop, width $a$ | $(\pi/a)\cos(\pi x/a)$ | $u=\pi M\gamma/a$ |

## 10. Numerical illustration: columnar grain in a wiring-metal film

Consider a model metal film for chip wiring that satisfies the premises of section 1. The boundary energy $\gamma=$ 0.6 $\mathrm{J/m^2}$ and the mobility $M=$ 5 × 10⁻¹⁷ $\mathrm{m^4/(J\,s)}$ at the annealing temperature are assumed parameters. A circular columnar grain has the initial radius $R_0=$ 200 nm and is annealed for $t_1=$ 300 s.

**Rate constant.** $K=M\gamma=$ 30.0 $\mathrm{nm^2/s}$.

**Start of the anneal.** The driving pressure is $\gamma/R_0=$ 3.00 MPa, and the wall moves inward at $K/R_0=$ 0.150 $\mathrm{nm/s}$.

**End of the anneal.** The radius is
$$R(t_1)=\sqrt{R_0^2-2M\gamma t_1},$$
which equals 148 nm. The grain keeps 55.0 percent of its initial area.

**Lifetime.** With continued annealing, the grain vanishes at $t_{\rm cyl}=R_0^2/(2M\gamma)=$ 667 s, counted from the start.

**Finger of the same width.** Let a long finger-shaped grain in the same film have the width $a=2R_0=$ 400 nm, with its arms treated as infinitely long. Its tip retreats at $u=\pi K/a=$ 0.236 $\mathrm{nm/s}$ and needs $a/u=$ 1700 s to move by one width. The circular grain of the same width vanishes in a shorter time.